# Why straight c-axis dislocations in GaN carry no bulk piezoelectric charge

## Result and conventions

An infinite straight dislocation along the c axis of wurtzite GaN polarizes the crystal around it, with $P\propto 1/r$. Outside the core the bound charge $\rho=-\nabla\cdot\mathbf P$ is nevertheless zero, for two different reasons:

- **Edge:** $\mathbf P$ points along the line, and nothing varies along the line.
- **Screw:** $\mathbf P$ circles the line, and the Laplacian that would give charge is the one that force balance sets to zero.

The regime is linear elasticity and linear piezoelectricity. The line is the $z$ axis, $r$ and $\theta$ are polar coordinates in the basal plane, and $a,b$ used as indices run over $x,y$. Strains are tensor strains, $\varepsilon_{jk}=\tfrac12(\partial_ju_k+\partial_ku_j)$, and $P_i=e_{ijk}\varepsilon_{jk}$. The area strain is $\Delta=\varepsilon_{xx}+\varepsilon_{yy}$. SI units are used.

## What the crystal symmetry allows

Wurtzite has point group 6mm. A half turn about $z$ reverses $x$ and $y$, so $e_{ijk}$ survives only with an even number of in-plane indices. What remains is $e_{zzz}$, $e_{zab}$ and $e_{abz}=e_{azb}$. Under the sixfold rotation an in-plane tensor of rank two reduces to $\delta_{ab}$ plus an antisymmetric part, and the mirrors remove the latter. Hence

$$P_a=2e_{15}\varepsilon_{az},\qquad P_z=e_{31}\Delta+e_{33}\varepsilon_{zz}.$$

For a straight line along $z$, $\mathbf u$ depends on $x,y$ alone. Then $\varepsilon_{zz}=0$ and $2\varepsilon_{az}=\partial_au_z$, so

$$P_a=e_{15}\partial_au_z,\qquad P_z=e_{31}\Delta(x,y),\qquad \rho=-e_{15}\nabla^2u_z .$$

The term $\partial_zP_z$ has vanished. The axial stresses are $\sigma_{az}=c_{44}\partial_au_z$ and $\sigma_{zz}=c_{13}\Delta$, so axial force balance reads

$$\partial_a\sigma_{az}+\partial_z\sigma_{zz}=c_{44}\nabla^2u_z=0 .$$

Therefore $\rho=0$ outside the core. By linearity this covers mixed dislocations too, but only within the linear theory. At second order in strain, 6mm allows in-plane terms such as $P_a\propto\Delta\,\varepsilon_{az}$, which multiply the edge strain by the screw shear. For a mixed line their divergence does not vanish.

## The edge contribution

Let the Burgers vector have length $a$ along $x$. With $\beta=(c_{11}+c_{12})/2c_{11}$, the displacement is $u_z=0$ and

$$u_x=\frac{a}{2\pi}\Big[\theta+\beta\frac{xy}{r^2}\Big],\qquad u_y=-\frac{a}{2\pi}\Big[(1-\beta)\ln r+\beta\frac{x^2-y^2}{2r^2}\Big].$$

One turn raises $u_x$ by $a$, as required. Differentiating,

$$\Delta=\frac{a}{2\pi}\Big[-\frac{y}{r^2}+\beta\Big(\frac{y}{r^2}-\frac{2x^2y}{r^4}\Big)-(1-\beta)\frac{y}{r^2}+\beta\frac{2x^2y}{r^4}\Big]
=-\frac{a}{2\pi}\,\frac{c_{11}-c_{12}}{c_{11}}\,\frac{y}{r^2}.$$

The same differentiation gives $\omega=\partial_xu_y-\partial_yu_x=-(a/\pi)\,x/r^2$.

To confirm equilibrium, use $c_{66}=(c_{11}-c_{12})/2$ and write in-plane force balance as

$$c_{11}\partial_x\Delta=c_{66}\partial_y\omega,\qquad c_{11}\partial_y\Delta=-c_{66}\partial_x\omega .$$

Since $c_{11}\Delta=-(a/\pi)c_{66}\,y/r^2$, these reduce to $\partial_x(y/r^2)=\partial_y(x/r^2)$ and $\partial_y(y/r^2)=-\partial_x(x/r^2)$, which both hold.

The coefficient $\beta$ also ensures that the core exerts no net force. The $y$ force through a circle is proportional to the angular average of $r(\sigma_{yy}\sin\theta+\sigma_{xy}\cos\theta)$. In units of $ac_{66}/2\pi$ this average is $-c_{12}/c_{11}-(1-\beta)+\beta/2+\beta/2=0$. The $x$ force averages to zero by its angular dependence.

The polarization is thus $P_z=e_{31}\Delta$ and $P_a=0$. It has opposite signs above and below the glide plane, but a dipole column along $z$ joins head to tail with no change of strength. Charge would require variation along $z$.

## The screw contribution

For a screw with Burgers vector $c$ along $z$, $u_z=c\theta/2\pi$ and $\Delta=0$, so

$$P_\theta=\frac{e_{15}c}{2\pi r},\qquad P_r=P_z=0 .$$

Going around any circle about the line,

$$\oint\mathbf P\cdot d\mathbf l=e_{15}c,\qquad \oint\mathbf P\cdot\mathbf n\,dl=0 .$$

The Burgers vector fixes the circulation of $\mathbf P$. Charge is measured by its outward flux, which is zero. The polarization is therefore real but creates no electrostatic field.

## Electric feedback and spontaneous polarization

Could a potential $\phi(x,y)$ arise once stress and field are coupled? With $\mathbf E=-\nabla\phi$ and in-plane permittivity $\kappa$, the axial stress is $\sigma_{az}=c_{44}\partial_au_z+e_{15}\partial_a\phi$ and the electric displacement is $e_{15}\partial_au_z-\kappa\partial_a\phi$. In-plane stresses feel only $E_z$, which is zero. Outside the core

$$c_{44}\nabla^2u_z+e_{15}\nabla^2\phi=0,\qquad e_{15}\nabla^2u_z-\kappa\nabla^2\phi=0 .$$

The determinant $-(c_{44}\kappa+e_{15}^2)$ is nonzero, so $\nabla^2u_z=\nabla^2\phi=0$ separately. A harmonic $\phi$ that is single-valued and whose field dies out far away is a constant plus logarithmic or decaying terms, and these need a charge, force or multipole in the core. Without such a source $\mathbf E=0$.

The spontaneous polarization $P_{sp}\hat z$ adds nothing. A deformation carries dipoles along with the material and dilutes them by the volume change, which to first order gives

$$\delta\mathbf P=P_{sp}(\partial_z\mathbf u-\hat z\,\nabla\cdot\mathbf u),\qquad \nabla\cdot\delta\mathbf P=P_{sp}(\partial_z\nabla\cdot\mathbf u-\partial_z\nabla\cdot\mathbf u)=0 .$$

The constants $e_{ijk}$ used here are the proper ones, which describe the response beyond this transport.

## Numbers at 10 nm

Take rough values for GaN: $a=0.319$ nm, $c=0.519$ nm, $c_{11},c_{12},c_{13},c_{33},c_{44}=390,145,105,400,105$ GPa, $e_{31},e_{33},e_{15}=-40,70,-30$ μC/cm², and relative permittivity $\varepsilon_r=9.5$.

For the edge, $(c_{11}-c_{12})/c_{11}=0.628$, and the largest area strain is $0.319\times0.628/(2\pi\times10)=0.32\%$. This gives $|P_z|=40\times0.0032=0.13$ μC/cm². For the screw, the engineering shear is $0.519/(2\pi\times10)=0.83\%$, and $|P_\theta|=30\times0.0083=0.25$ μC/cm².

Dividing these by $\varepsilon_0\varepsilon_r$ would suggest fields of 0.15 and 0.30 MV/cm. That division suits a slab polarized across its faces. Here the piezoelectric field is zero.

## Removing the symmetry

If the axis were only threefold, a constant $e_{22}$ would be allowed, with $P_x=-2e_{22}\varepsilon_{xy}$ and $P_y=e_{22}(\varepsilon_{yy}-\varepsilon_{xx})$. The edge displacement gives $2\varepsilon_{xy}=(a\beta/\pi)x(x^2-y^2)/r^4$ and $\varepsilon_{xx}-\varepsilon_{yy}=-(2a\beta/\pi)x^2y/r^4$. Keeping this elastic field fixed,

$$\rho=\frac{e_{22}a\beta}{\pi}\,\frac{-3x^4+12x^2y^2-y^4}{r^6}.$$

The largest magnitude, on the $x$ axis, is $3e_{22}a\beta/\pi r^2$. For a hypothetical $e_{22}=30$ μC/cm² this is $3.9\times10^{18}$ elementary charges per cm³ at 10 nm. The edge result thus rests on the half turn contained in the sixfold axis, as well as on the straightness of the line.

## Tilting the line

Let the line lean from c by a small vector $\mathbf s$, so that $\partial_z=-\mathbf s\cdot\nabla$. Now

$$\rho=-e_{15}(\partial_z\Delta+\nabla^2u_z)-e_{31}\partial_z\Delta-e_{33}\partial_z^2u_z,$$

$$c_{44}(\partial_z\Delta+\nabla^2u_z)+c_{13}\partial_z\Delta+c_{33}\partial_z^2u_z=0 .$$

Eliminating the bracket,

$$\rho=-\Big(e_{31}-\frac{e_{15}c_{13}}{c_{44}}\Big)\partial_z\Delta-\Big(e_{33}-\frac{e_{15}c_{33}}{c_{44}}\Big)\partial_z^2u_z .$$

For the edge, $u_z$ is itself of order $s$, so the second term is of order $s^3$. The first is linear in $s$, with prefactor $-40+30=-10$ μC/cm². This is a partial cancellation, so the result is sensitive to the constants. Because $|\nabla(y/r^2)|=1/r^2$, the largest charge density is $0.10\ \text{C/m}^2\times s\,\Delta_{max}/r$. At 5 degrees ($s=0.087$) it is $1.7\times10^{16}$ cm⁻³. A numerical solution of anisotropic elasticity for the tilted line, without electric feedback, gives $2.0$–$2.1\times10^{16}$ cm⁻³, depending on the direction of lean relative to the Burgers vector. The difference comes from higher powers of the angle.

For the screw, $\Delta$ is of order $s$, and the charge starts at $s^2$. Its second prefactor is large, $70+30\times400/105=184$ μC/cm². With $|\partial_z^2u_z|\le s^2c/2\pi r^2$, that term alone reaches about $7.2\times10^{16}$ cm⁻³. The numerical solution gives $7.3\times10^{16}$ cm⁻³. With these constants the screw at 5 degrees therefore has a larger peak charge density at 10 nm than the edge, despite its higher power of the angle. The ordering rests on $e_{15}$ being negative, which shrinks the edge prefactor and enlarges the screw prefactor.

## Ending the line at a surface

Suppose the spontaneous surface charge at a c face is compensated by charge that moves with the material. The edge then leaves surface charge $\pm P_z$, of the form $A\sin\theta/r$ with $A=|P_z|_{max}r$. A point charge $q$ on the face sends its flux into two half spaces, so its field is $q/[2\pi\varepsilon_0(1+\varepsilon_r)R^2]$ at distance $R$. On the line at depth $d$ the in-plane components add to

$$E=\frac{A}{2\pi\varepsilon_0(1+\varepsilon_r)}\int_0^{2\pi}\!\sin^2\theta\,d\theta\int_0^\infty\!\frac{r\,dr}{(r^2+d^2)^{3/2}}=\frac{A}{2\varepsilon_0(1+\varepsilon_r)d}.$$

At 1000 nm this is $7\times10^{-4}$ MV/cm. This value holds for an insulating crystal, without screening by free carriers, and it omits elastic relaxation near the face. Freeing the face of normal stress changes the surface charge and creates bulk charge beneath it. With the constants above these changes largely cancel the field on the line, and about $1\times10^{-4}$ MV/cm remains. The size and even the sign of this remainder depend on the piezoelectric constants: $e_{31},e_{33},e_{15}=-49,73,-30$ μC/cm² gives $2.6\times10^{-4}$ MV/cm, while $-33,65,-33$ reverses its direction. The field vanishes as $d\to\infty$, which recovers the infinite line.

The screw behaves differently. The traction to be removed at the free face is purely azimuthal. A mirror through the axis reverses this load but leaves $u_r$ and $u_z$ unchanged, so linearity forces both to vanish in the relaxation. The relaxation is a twist $u_\theta(r,z)$, which adds only $P_\theta=e_{15}\partial_zu_\theta$. This is independent of $\theta$ and creates neither bulk nor surface charge.

## What acts on electrons instead

Core charge lies outside the elastic argument. One electron per length $c$, taken as an illustrative full occupation, gives $E=e/(2\pi\varepsilon_0\varepsilon_rcr)=0.58$ MV/cm at 10 nm if unscreened. At 300 K and $10^{17}$ carriers per cm³ the Debye length is 11.7 nm, but that length describes screening only where the potential energy is small compared with $kT$. Here the energy scale $eEr=0.58$ eV is far larger. In n-type material the negative core repels electrons, and ionized donors of density $N=10^{17}$ cm⁻³ balance its charge completely only at the radius $R=1/\sqrt{\pi cN}=78$ nm. Inside such a fully depleted cylinder the field is reduced by the factor $1-r^2/R^2$, which is 0.98 at 10 nm. Integrating this field inward from $R$ gives a band bending of about 3 eV at 0.3 nm from the line, close to the gap of 3.4 eV. Full occupation would therefore need a core level near the valence band edge.

The edge also shifts the bands through its area strain. With a deformation potential of roughly 8 eV the shift is at most $8\times0.0032=0.026$ eV, about equal to $kT$. Carriers can redistribute in response, which creates space charge of a non-piezoelectric kind. The screw has $\Delta=0$ and lacks this term at first order.

In real c-plane GaN layers, threading dislocations run roughly along c. The piezoelectric constants are uncertain enough to change the polarizations appreciably, but they cannot change the zero of the linear theory for a straight c-axis line. For mixed a+c lines that zero does not extend to second order: the product of edge strain and screw shear gives about $2\times10^{16}$ cm⁻³ at 10 nm per C/m² of second-order coefficient, an effect not included here. Inclination also changes the zero: with the constants above, 5 degrees raises the largest bound charge density at 10 nm to $2\times10^{16}$ cm⁻³ for the edge and $7\times10^{16}$ cm⁻³ for the screw, and the edge value shifts several-fold with the constants. These densities are comparable with moderate doping, but the charge alternates in sign around the line, and its unscreened field at 10 nm is only about 0.002 MV/cm for the edge and 0.007 MV/cm for the screw. Core occupation depends on doping and core structure, so the field quoted for it is a scale and not a prediction.
